# Axial hyperfine splitting: when squares, not principal values, are averaged

**Q:** I am predicting the \(^{29}\)Si hyperfine splitting of a silicon dangling bond at the Si/SiO\(_2\) interface. The tensor is axial, with principal values of magnitude \(1.7\) µeV along the bond and \(1.0\) µeV across it. With the field at 45° to the bond I project the tensor on the field direction. That gives \(A_\parallel\cos^2\theta+A_\perp\sin^2\theta\), or 1.35 µeV. It is a first-order expectation value, so I see no room for error.

**A:** An expectation value needs a state, and you have assumed one for the nucleus: its spin lies along the applied field. Let us see whether the Hamiltonian supports that. I take one electron spin \(S=1/2\) with isotropic \(g\), one nuclear spin \(I\), and no quadrupole coupling. In atomic units \(\hbar=1\), the Bohr magneton is \(1/2\), and

\[
H=\omega_e\,\mathbf n\cdot\mathbf S+\mathbf S\cdot\mathsf A\cdot\mathbf I-w\,\mathbf n\cdot\mathbf I,\qquad \omega_e=\frac{gB}{2},\quad w=g_n\mu_N B .
\]

Here \(\mathbf n\) is the field direction, \(\mu_N\) the nuclear magneton and \(g_n\) the nuclear g factor. The spins are dimensionless, so the components of \(\mathsf A\) are energies.

Let \(\omega_e\) be much larger than \(\mathsf A\) and \(w\). The electron then has a good quantum number \(M=\pm1/2\) along \(\mathbf n\). The components of \(\mathbf S\) across \(\mathbf n\) only connect the two values of \(M\), so inside one of them \(\mathbf S\) acts as \(M\mathbf n\). Since \(\mathsf A\) is symmetric, what remains for the nucleus, apart from the constant \(M\omega_e\), is

\[
H_M=M(\mathsf A\mathbf n)\cdot\mathbf I-w\,\mathbf n\cdot\mathbf I .
\]

The hyperfine field on the nucleus points along \(\mathsf A\mathbf n\), which in general is not along \(\mathbf n\).

**Q:** But its component across \(\mathbf n\) flips the nuclear spin. You dropped the terms that flip the electron. Why not drop this one too?

**A:** Because the energy cost is different. Put the defect axis along \(z\) and use two perpendicular unit vectors,

\[
\mathbf n=(\sin\theta,0,\cos\theta),\qquad \mathbf t=(-\cos\theta,0,\sin\theta).
\]

Then \(\mathsf A\mathbf n=(A_\perp\sin\theta,0,A_\parallel\cos\theta)\), with components

\[
a=\mathbf n\cdot\mathsf A\mathbf n=A_\parallel\cos^2\theta+A_\perp\sin^2\theta,
\]
\[
b=\mathbf t\cdot\mathsf A\mathbf n=(A_\parallel-A_\perp)\sin\theta\cos\theta .
\]

Your rule keeps \(a\) and drops \(b\). Flipping the electron costs about \(\omega_e\), so those terms enter the levels at order \(A^2/\omega_e\). Flipping the nucleus within one \(M\) costs nothing before the hyperfine coupling acts, if \(w\) is negligible. The nuclear states are degenerate, and first-order perturbation theory for degenerate states requires diagonalizing the whole block. For \(I=1/2\) and \(w=0\), in the basis of nuclear spin along \(\pm\mathbf n\),

\[
H_M=\frac M2\begin{pmatrix}a&b\\ b&-a\end{pmatrix},\qquad E=\pm\frac M2\sqrt{a^2+b^2}.
\]

The eigenvalues follow because the trace is zero and the determinant is \(-M^2(a^2+b^2)/4\).

**Q:** Then what is the splitting of the resonance lines, written with the principal values?

**A:** Expand the two squares:

\[
a^2=A_\parallel^2\cos^4\theta+2A_\parallel A_\perp\sin^2\theta\cos^2\theta+A_\perp^2\sin^4\theta,
\]
\[
b^2=(A_\parallel^2-2A_\parallel A_\perp+A_\perp^2)\sin^2\theta\cos^2\theta .
\]

In the sum the cross terms cancel, and \(\cos^2\theta+\sin^2\theta=1\) collects the rest:

\[
K\equiv|\mathsf A\mathbf n|=\sqrt{a^2+b^2}=\sqrt{A_\parallel^2\cos^2\theta+A_\perp^2\sin^2\theta}.
\]

To see that \(K\) is the line splitting, let \(m\) be the nuclear quantum number along \(\mathsf A\mathbf n\). The energies are \(M\omega_e+MmK\). The nuclear axis is the same for both values of \(M\), and the microwave field acts on the electron, so \(m\) is conserved. The transition energy is the difference between \(M=1/2\) and \(M=-1/2\),

\[
\Delta E_m=\omega_e+mK .
\]

Adjacent lines are therefore \(K\) apart, for any \(I\), at this order. For \(I>1/2\) the next order makes the gaps unequal: with your tensor at 45°, 0.34 T and \(w=0\) they would run from 1.375 to 1.414 µeV for \(I=3/2\). For your case at 45°,

\[
K=\sqrt{\tfrac12(1.7^2+1.0^2)}=\sqrt{1.945}=1.395\ \text{µeV},
\]

against your 1.350 µeV.

**Q:** You neglected terms of order \(A^2/\omega_e\). At 0.34 T the electron Zeeman energy is 39.5 µeV, so \(1.7^2/39.5\) is about 0.07 µeV. That exceeds the 0.045 µeV between our answers.

**A:** The levels do shift at that order, though with the numerical factors included only by about 0.01 µeV, and for \(I=1/2\) the splitting does not follow. Take local axes with \(z'\) along \(\mathbf n\), and write \(v_i=(\mathsf A\mathbf I)_i\) and \(v_\pm=v_{x'}\pm iv_{y'}\). The electron-flip part of the coupling is \((S_+v_-+S_-v_+)/2\). Second-order perturbation theory adds to the two nuclear blocks

\[
\delta H_{+}=\frac{v_-v_+}{4\omega_e},\qquad \delta H_{-}=-\frac{v_+v_-}{4\omega_e}.
\]

Multiplying out gives \(v_-v_+=C+D\) and \(v_+v_-=C-D\), with

\[
C=v_{x'}^2+v_{y'}^2,\qquad D=i[v_{x'},v_{y'}].
\]

For \(I=1/2\) the square of any spin component is a number, so \(C\) is a number. It moves both lines up by \(C/(2\omega_e)\) and leaves their separation alone. The commutator \(D\) is linear in \(\mathbf I\) and enters both blocks with the same sign, \(+D/(4\omega_e)\). It acts as a small extra field \(\mathbf d\) on the nucleus, independent of \(M\).

The hyperfine field, in contrast, reverses with \(M\). With \(\mathbf u=\mathsf A\mathbf n/K\), the total field has length

\[
\left|\pm\tfrac K2\mathbf u+\mathbf d\right|\simeq\tfrac K2\pm\mathbf u\cdot\mathbf d .
\]

The separation of the two strong lines is the sum of these lengths, because the nuclear state that is higher for one \(M\) is lower for the other. The terms linear in \(\mathbf d\) cancel. What survives is of order \(A^3/\omega_e^2\), which is \(1.7^3/39.5^2\approx0.003\) µeV as a scale. Diagonalizing the full Hamiltonian at 45°, nuclear Zeeman term included, gives a splitting only \(5\times10^{-5}\) µeV below \(K\). The numerical output lists other angles: at 30°, for example, the full result and \(K\) are both 1.555 µeV, while your rule gives 1.525 µeV.

**Q:** Fine, but the discrepancy at 45° is 3% of the splitting. Is it ever larger for this defect?

**A:** Hardly. Let \(p=|A_\parallel|\), \(q=|A_\perp|\) and \(x=\cos^2\theta\), with both principal values of the same sign and \(p\ne q\). Then

\[
K^2=q^2+(p^2-q^2)x,\qquad |a|=q+(p-q)x .
\]

The gap \(K-|a|\) vanishes at \(x=0\) and \(x=1\). As a function of \(x\), \(K\) is the root of a linear function and so concave, while \(|a|\) is linear. The single stationary point is therefore the maximum:

\[
\frac{p^2-q^2}{2K}=p-q\quad\Rightarrow\quad K=\frac{p+q}{2}.
\]

Inserting this in the expression for \(K^2\) gives

\[
x=\frac{(p+q)^2/4-q^2}{p^2-q^2}=\frac{(p-q)(p+3q)}{4(p-q)(p+q)}=\frac{p+3q}{4(p+q)} .
\]

At this \(x\),

\[
|a|=\frac{4q(p+q)+(p-q)(p+3q)}{4(p+q)}=\frac{p^2+6pq+q^2}{4(p+q)},
\]
\[
K-|a|=\frac{2(p+q)^2-p^2-6pq-q^2}{4(p+q)}=\frac{(p-q)^2}{4(p+q)} .
\]

For your values this is \(0.49/10.8=0.045\) µeV, or 0.39 mT, at \(x=4.7/10.8=0.435\), an angle of 48.7°. The gap is quadratic in the anisotropy \(p-q\), and it is zero along both principal directions. Data taken only there cannot tell the rules apart.

**Q:** So for a fairly isotropic tensor I could keep my rule and accept a few percent.

**A:** That depends on what you extract. Suppose you know the splittings at 0° and 45°, \(s_0=1.7000\) and \(s_{45}=1.3946\) µeV from the full diagonalization, and want \(|A_\perp|\). Your rule says that \(s_{45}\) is the mean of the two principal values, so

\[
|A_\perp|=2s_{45}-s_0=1.089\ \text{µeV}.
\]

The squared rule gives

\[
|A_\perp|=\sqrt{2s_{45}^2-s_0^2}=1.000\ \text{µeV},
\]

which is the value put in. Now split the tensor into an isotropic part and a traceless part with principal values \(2T\) and \(-T\). Subtracting \(A_\perp=A_{\rm iso}-T\) from \(A_\parallel=A_{\rm iso}+2T\) gives \(T=(A_\parallel-A_\perp)/3\). The true magnitude is \(0.7/3=0.233\) µeV; your rule returns \((1.700-1.089)/3=0.204\) µeV, too small by 13% of the true value. A 3% error in a splitting has become a 13% error in a difference. If you estimate the p character of the orbital by taking it proportional to \(T\), the estimate inherits that 13%. The figure belongs to this choice of angles. The pair 0° and 90° gives \(T\) correctly by either rule, provided the two principal values are known to have the same sign, as assumed throughout this inversion. A fit of your rule to splittings every 5° from 0° to 90° misses \(T\) by less than 1%, but returns 1.72 and 1.02 µeV for the two principal values.

**Q:** I gave magnitudes only. Does the sign matter? If \(A_\perp\) had the opposite sign to \(A_\parallel\), my rule would give 0.35 µeV at 45°.

**A:** And the first-order splitting would still be 1.395 µeV, because \(K\) contains squares. Full diagonalization with the sign of \(A_\perp\) reversed gives 1.3949 µeV instead of 1.3946 µeV. So in this regime your rule fails by a factor of four at this angle, and without bound near 52.5°, where \(a\) passes through zero while \(K\) is 1.30 µeV. Its apparent sensitivity to the relative sign is false. With \(w\) neglected, the first-order line positions do not contain that sign; the difference, 0.00036 µeV before rounding, comes from the nuclear Zeeman term and disappears at \(w=0\). For the dangling bond I have taken both values negative, \(-1.7\) and \(-1.0\) µeV, in keeping with the negative moment of \(^{29}\)Si.

**Q:** Yet I have seen the cosine-squared form describe weakly coupled nuclei well. Was that luck?

**A:** No. It has its own regime, which we lose by setting \(w=0\). Keep \(w\) and take \(I=1/2\). The nuclear Hamiltonians for \(M=\pm1/2\) are \(\mathbf h_\pm\cdot\mathbf I\), with

\[
\mathbf h_\pm=\pm\tfrac12\mathsf A\mathbf n-w\mathbf n,\qquad
W_\pm=|\mathbf h_\pm|=\sqrt{\tfrac{K^2}{4}+w^2\mp wa}.
\]

Now label the nuclear states by \(m\) along \(\mathbf h_+\) in the upper manifold and by \(m'\) along \(\mathbf h_-\) in the lower one. The line offsets from \(\omega_e\) are \(mW_+-m'W_-\). Their intensities are the squared overlaps of the nuclear states. The projector on spin \(m\) along a unit vector \(\mathbf e\) is \((1+2m\,\mathbf e\cdot\boldsymbol\sigma)/2\), where \(\boldsymbol\sigma\) are the Pauli matrices. The overlap is the trace of the product of two such projectors,

\[
|\langle m|m'\rangle|^2=\tfrac12(1+4mm'\cos\eta),\qquad
\cos\eta=\frac{\mathbf h_+\cdot\mathbf h_-}{W_+W_-}=\frac{w^2-K^2/4}{W_+W_-}.
\]

The four overlaps add up to 2, so dividing by 2 gives normalized weights:

- offsets \(\pm(W_+-W_-)/2\), each with weight \((1+\cos\eta)/4\);
- offsets \(\pm(W_++W_-)/2\), each with weight \((1-\cos\eta)/4\).

For \(|w|\ll K/2\), both \(W_\pm\) tend to \(K/2\) and \(\cos\eta\) to \(-1\). The second pair carries the intensity, and its splitting is \(K\). For \(|w|\gg K/2\), \(\cos\eta\) tends to \(+1\) and the first pair is strong. Its splitting follows from \(W_+^2-W_-^2=-2wa\):

\[
|W_+-W_-|=\frac{2|w||a|}{W_++W_-}\;\to\;|a| ,
\]

since \(W_++W_-\to2|w|\). That is your rule, and here it is right: the applied field now holds the nuclear spin along \(\mathbf n\). In between, at \(|w|=K/2\) and with \(b\ne0\), all four lines are equally strong, and one splitting no longer describes the spectrum unless \(b\) is so small that they merge in pairs; the two lines of a pair are the smaller of \(W_\pm\) apart. Along a principal direction \(b=0\), the nuclear spin is quantized along \(\mathbf n\) for both values of \(M\), and there are two lines \(K=|a|\) apart at any \(w\).

**Q:** Which regime is my dangling bond in?

**A:** With \(g_n\) rounded to \(-1.11\), \(|w|=0.012\) µeV at 0.34 T, while \(K/2=0.70\) µeV at 45°. The ratio is 1.7% there and 2.4% at 90°, so \(K\) applies. The two energies become equal at about 20 T, and your rule would need fields well above that.

Now move the nucleus away. Treat the electron as a point spin at distance \(r\), with no contact term. The dipole energy of the moments \(-(g/2)\mathbf S\) and \(g_n\mu_N\mathbf I\) is

\[
T\,[\,3(\mathbf S\cdot\hat{\mathbf r})(\mathbf I\cdot\hat{\mathbf r})-\mathbf S\cdot\mathbf I\,],\qquad T=\frac{\alpha^2 g\,g_n\mu_N}{2r^3},
\]

where \(\alpha\) is the fine-structure constant. Hence \(A_\parallel=2T\) and \(A_\perp=-T\). For \(^{29}\)Si at 4 Å these are \(-0.00203\) and \(+0.00102\) µeV. In the same field \(|w|\) is now more than ten times \(K/2\). At 30° the full diagonalization gives a strong-line splitting of 0.00127 µeV. Your rule gives 0.00127 µeV and \(K\) is 0.00183 µeV. These numbers belong to the point-spin model. At the real defect 4 Å is about the second-neighbour distance (3.84 Å), which the tail of the dangling-bond orbital can reach. A contact coupling comparable to \(2|w|=0.024\) µeV, about 0.2 mT, is enough to take a nucleus out of this regime. Your rule does not then fail badly: a contact term adds to \(a\) and nothing to \(b\), so once it exceeds \(|T|\) by far, \(|a|\) and \(K\) nearly coincide. Adding \(-0.024\) µeV at 30° gives \(|a|\) and \(K\) both 0.0253 µeV, with each line split into a strong and a weak component (weights 0.44 and 0.06) about 0.001 µeV apart. The example stands only for nuclei that the orbital does not reach, and even there the point-spin size is rough at 4 Å. The PBE0 spin density of a SiH\(_3\) radical, a crude stand-in for the dangling orbital, gives a largest dipolar value of about \(-0.0017\) µeV at 4 Å from the Si across the orbital axis and \(-0.0034\) µeV along the lobe, against \(-0.0020\) µeV for the point spin.

**Q:** Then at the angle where \(3\cos^2\theta=1\), \(a=T(3\cos^2\theta-1)\) is zero and the splitting vanishes. Where has \(b\) gone?

**A:** Into the weak lines. Each pair of offsets is symmetric about \(\omega_e\), so the mean offset is zero. The intensity-weighted mean square offset is

\[
\begin{aligned}
\langle\delta^2\rangle&=\tfrac18\left[(1+\cos\eta)(W_+-W_-)^2+(1-\cos\eta)(W_++W_-)^2\right]\\
&=\tfrac14\left[W_+^2+W_-^2-2W_+W_-\cos\eta\right]\\
&=\tfrac14|\mathbf h_+-\mathbf h_-|^2=\frac{K^2}{4}.
\end{aligned}
\]

The last step holds because \(w\mathbf n\) cancels in \(\mathbf h_+-\mathbf h_-=\mathsf A\mathbf n\). So for \(I=1/2\) and large \(\omega_e\), the squared average survives at any nuclear Zeeman energy, as a statement about the whole line pattern.

At 54.7° the distant nucleus shows how. The strong lines coincide, yet \(K=\sqrt2\,|T|=0.00144\) µeV. The two weak lines lie at offsets close to \(\pm|w|\) and carry a total weight of 0.0036. Their contribution is \(0.0036\times0.0119^2\approx5.1\times10^{-7}\) µeV\(^2\), which matches \(K^2/4=5.2\times10^{-7}\) µeV\(^2\) within the rounding.

**Q:** Back to the interface. I sweep the field at a fixed microwave quantum. Would a real sample let me see the difference?

**A:** In the model, with the quantum fixed at 39.46 µeV and the angle at 45°, the lines fall at 333.9 and 345.9 mT. Their separation is 12.02 mT, which is also \(K\) divided by \(g\) times the Bohr magneton. Your rule gives 11.63 mT.

The hyperfine values used here are rough typical ones for this defect, and a real sample departs from the model in several ways. Only about 5% of natural silicon is \(^{29}\)Si, so the pair is weak beside the central line from defects without it. The g tensor is slightly anisotropic, roughly 2.001 along the bond and 2.009 across it. The electron is then quantized along \((g_\perp\sin\theta,0,g_\parallel\cos\theta)/g\), with \(g^2=g_\parallel^2\cos^2\theta+g_\perp^2\sin^2\theta\). Putting this direction in place of \(\mathbf n\) in \(K=|\mathsf A\mathbf n|\) gives

\[
g^2K^2=g_\parallel^2A_\parallel^2\cos^2\theta+g_\perp^2A_\perp^2\sin^2\theta ,
\]

which lowers the splitting at 45° by 0.0014 µeV, far less than the 0.045 µeV at issue. Disorder matters more. If both hyperfine values scale together by 5% from site to site, an assumed figure, each line is broadened by 0.035 µeV (0.027 µeV if they vary independently), while the two rules place it only 0.022 µeV apart. You would have to locate line centres to better than that 0.022 µeV, a fraction of the width. That figure assumes both principal values are already known; if they are fitted to a rotation from 0° to 90°, your rule misses each line by at most 0.012 µeV. Misalignment changes the splitting by 0.012 µeV per degree near 45°, so an error of about 4° could imitate the whole difference at that one angle. At 300 K the electron polarization is about \(8\times10^{-4}\). In this model that limits the signal and does not move the lines.

**Q:** Then a single angle is a poor test. What should I plot from a full rotation?

**A:** Plot the squared splitting against \(\cos^2\theta\). When \(|w|\ll K/2\),

\[
K^2=A_\perp^2+(A_\parallel^2-A_\perp^2)\cos^2\theta
\]

is a straight line for isotropic \(g\), with \(\theta\) measured from the bond axis. One line results only if all bonds share that axis. If they point along several \(\langle111\rangle\) directions, each gives its own branch: with the field 20° from [100] toward [011] the four axes give 1.51, 1.06, 1.25 and 1.25 µeV, and each branch must be plotted against its own \(\theta\). The intercept of such a line is \(A_\perp^2\), and its value at \(\cos^2\theta=1\) is \(A_\parallel^2\). The plot gives magnitudes only; to obtain \(T\) and \(A_{\rm iso}\) from them you need the relative sign from elsewhere. With anisotropic \(g\) the straight quantity is \(g^2K^2\), with the field splitting converted to energy by the \(g\) of each angle. Using one \(g\) for all angles shifts the fitted values for this defect by 0.003 to 0.004 µeV if it is the mean value 2.005, and by up to 0.006 µeV if it is \(g_\parallel\) or \(g_\perp\). The unsquared splitting on the same axis bows upward between the same end points, by at most 0.045 µeV for your defect. For a nucleus with \(|w|\gg K/2\), plot the strong-line splitting itself, if it can be resolved. At 0.34 T this regime means \(K\) well below 0.2 mT, at most 0.018 mT for the 4 Å example, while a spread of 0.001 in \(g\) alone broadens a line by 0.17 mT. It is straight as long as \(a\) keeps one sign, and where \(a\) passes through zero the plotted magnitude folds back.

## Computed results

```
Dangling bond at Si/SiO2, 29Si, rough typical parameters
A_par, A_perp = -1.70, -1.00 micro-eV
field = 0.34 T, isotropic g = 2.005
29Si nuclear g factor (rounded) = -1.11
electron Zeeman energy = 39.46 micro-eV
nuclear Zeeman energy wn = -0.0119 micro-eV
Splittings in micro-eV: angle, full, squared rule, linear rule
  0 deg  1.7000  1.7000  1.7000
 30 deg  1.5548  1.5548  1.5250
 45 deg  1.3946  1.3946  1.3500
 60 deg  1.2134  1.2135  1.1750
 90 deg  1.0000  1.0000  1.0000
transverse component b at 45 deg = -0.350 micro-eV
largest gap between rules = 0.0454 micro-eV
  = 0.391 mT at 48.7 deg
A_perp sign reversed, 45 deg: full 1.3949, linear 0.3500 micro-eV
|A_perp| inferred, squared rule = 0.9999 micro-eV
|A_perp| inferred, linear rule = 1.0892 micro-eV
anisotropic part |A_par-A_perp|/3 = 0.2333 micro-eV
  same from linear rule = 0.2036 micro-eV
  its relative error = -12.7 %
field sweep, 45 deg: lines at 333.91 and 345.93 mT
  splitting: full 12.019, squared 12.017, linear 11.632 mT
Neglected effects at 45 deg
higher orders and nuclear Zeeman: -4.9e-05 micro-eV
g anisotropy (g_par 2.001, g_perp 2.009): -1.4e-03 micro-eV
misalignment by 1 deg: 0.0118 micro-eV
assumed spread of A = 5 %: each line broadened by 0.0349 micro-eV
rule gap displaces each line by 0.0223 micro-eV
electron polarization at 300 K = 7.6e-04
field where |wn| = K/2 at 45 deg = 19.9 T
Distant 29Si at 4.0 angstrom, same field
A_par, A_perp = -0.002033, 0.001017 micro-eV
30.0 deg: full 0.001269, squared 0.001833, linear 0.001271 micro-eV
54.7 deg: full 0.000000, squared 0.001438, linear 0.000000 micro-eV
magic angle, weight of the two weak lines = 0.00364
magic angle, twice the rms line offset = 0.001438 micro-eV
```
